\section*{Etch-selectivity threshold for net growth in cyclic deposition and etching}

In cyclic deposition and etching, a deposition step grows crystal in the windows of a dielectric mask and an amorphous deposit on the mask itself. An etch step then removes the mask deposit and, with it, some of the crystal. Under the premises below, and with each etch stopped just as the mask becomes bare, the crystal gains thickness for every length of the deposition step if and only if the ratio of the two etch rates is at least as large as the ratio of the two growth rates.

\subsection*{Premises and conventions}

A cycle consists of a deposition step of duration $t_d>0$, an etch step of duration $t_e\ge 0$ and a pause of duration $t_p>0$. The subscript $c$ refers to the crystal and the subscript $a$ to the amorphous deposit on the mask. The process starts with a bare mask.

\begin{enumerate}
\item[(A1)] The crystal and the mask deposit are laterally uniform layers, and their thicknesses are measured along the surface normal. The growth rates $G_c$, $G_a$ and the etch rates $E_c$, $E_a$ are positive constants, each a thickness per unit time.
\item[(A2)] During deposition the crystal grows at $G_c$ from the start of the step. On a bare mask nothing grows during an incubation time $t_0>0$, after which the deposit grows at $G_a$. On a mask that still carries deposit, growth proceeds at $G_a$ from the start of the step.
\item[(A3)] During etching the crystal recedes at $E_c$ throughout the step, and the mask deposit recedes at $E_a$ until it is gone. The dielectric is not attacked, and the crystal is thick enough not to be etched through.
\item[(A4)] During the pause nothing grows and nothing is etched. A mask that is bare in the pause enters the next cycle with the full incubation time $t_0$.
\end{enumerate}

The etch ratio $S$ and the growth ratio $S_*$ are defined by
\begin{equation}\label{eq:ratios}
S=\frac{E_a}{E_c},\qquad S_*=\frac{G_a}{G_c}.
\end{equation}
A cycle is called just clearing if its etch stops at the moment the mask becomes bare. The change of crystal thickness in such a cycle is written $h$, and net growth means $h>0$.

\subsection*{Statement of the result}

A just-clearing cycle changes the crystal thickness by $h=G_c t_d$ for $t_d\le t_0$, and by
\begin{equation}\label{eq:gain}
h=G_c t_d-\frac{G_a}{S}\,(t_d-t_0)\qquad\text{for } t_d>t_0 .
\end{equation}
Net growth occurs at every $t_d>0$ if and only if
\begin{equation}\label{eq:threshold}
S\ge S_*=\frac{G_a}{G_c}.
\end{equation}
Below this threshold, net growth occurs for $t_d<t_{\max}$ and fails for $t_d\ge t_{\max}$, where
\begin{equation}\label{eq:tmax}
t_{\max}=\frac{S_*}{S_*-S}\,t_0\qquad (S<S_*).
\end{equation}

Problems 1 and 2 prove these statements. Problems 3 to 5 extend them to arbitrary schedules, to a gradual onset of growth on the mask and to an over-etch. Problem 6 finds the etch ratio above which longer deposition steps raise the mean growth rate, and Problem 7 applies the results to germanium etched with HCl.

\subsection*{Problem 1. The balance of one cycle}

A cycle starts with a bare mask. Find the shortest etch time $t_{\mathrm{cl}}$ that leaves the mask bare, and derive Eq.~\eqref{eq:gain}. Show that no etch time that clears the mask gives a larger gain than $h$, and find the gain after $N$ just-clearing cycles.

\paragraph{Solution.}
For $t_d\le t_0$ the mask stays bare by (A2). Then $t_{\mathrm{cl}}=0$, and the crystal keeps the whole thickness $G_c t_d$.

For $t_d>t_0$ the mask deposit grows during the time $t_d-t_0$ and reaches the thickness
\begin{equation}\label{eq:deposit}
a=G_a\,(t_d-t_0).
\end{equation}
By (A3), an etch of duration $t_e$ leaves $a-E_a t_e$ of it as long as this quantity is positive. The mask therefore becomes bare at
\begin{equation}\label{eq:clear}
t_{\mathrm{cl}}=\frac{a}{E_a}=\frac{G_a\,(t_d-t_0)}{S E_c}.
\end{equation}
In this time the crystal loses $E_c t_{\mathrm{cl}}=a/S$: each unit of thickness removed from the mask costs $1/S$ units of crystal. Subtracting the loss from the grown thickness gives
\begin{equation}\label{eq:balance}
h=G_c t_d-\frac{a}{S},
\end{equation}
and inserting Eq.~\eqref{eq:deposit} gives Eq.~\eqref{eq:gain}. The etch rates enter through their ratio, so multiplying both by the same factor changes $t_{\mathrm{cl}}$ and leaves $h$ unchanged.

An etch that clears the mask has $t_e\ge t_{\mathrm{cl}}$. Its gain is
\begin{equation}\label{eq:longer}
G_c t_d-E_c t_e=h-E_c\,(t_e-t_{\mathrm{cl}})\le h ,
\end{equation}
so the just-clearing cycle has the largest gain among the cycles that end with a bare mask at the given $t_d$. By (A4) the next cycle begins with the mask in the same state as the first. Hence $N$ identical just-clearing cycles change the crystal thickness by $Nh$.

\subsection*{Problem 2. The threshold}

Prove Eqs.~\eqref{eq:threshold} and \eqref{eq:tmax}. Find the condition on $S$ for net growth at one given $t_d>t_0$, and determine how the threshold changes if the premise $t_0>0$ is replaced by $t_0=0$.

\paragraph{Solution.}
For $t_d\le t_0$ the gain $G_c t_d$ is positive whatever the value of $S$. For $t_d>t_0$, write $G_c t_d=G_c t_0+G_c(t_d-t_0)$ and $G_a=S_*G_c$ in Eq.~\eqref{eq:gain}:
\begin{equation}\label{eq:linear}
h=G_c t_0+G_c\left(1-\frac{S_*}{S}\right)(t_d-t_0).
\end{equation}
The first term is the crystal grown during the incubation, which causes no etch loss. The second term is linear in $t_d-t_0$, and its slope has the sign of $S-S_*$. There are three cases.

For $S>S_*$ the slope is positive, so $h$ exceeds $G_c t_0$ and increases without bound. For $S=S_*$ the slope vanishes, and $h=G_c t_0>0$ for every $t_d>t_0$: the etch takes back all the crystal grown after the incubation. These two cases prove that $S\ge S_*$ is sufficient.

For $S<S_*$ the slope is negative. The gain has its maximum $G_c t_0$ at $t_d=t_0$, then falls, and passes through zero at
\begin{equation}
t_d-t_0=\frac{t_0}{S_*/S-1}=\frac{S}{S_*-S}\,t_0 .
\end{equation}
Adding $t_0$ gives Eq.~\eqref{eq:tmax}. Every longer deposition step has $h<0$, which proves that $S\ge S_*$ is necessary.

At one given $t_d>t_0$, Eq.~\eqref{eq:gain} shows that $h>0$ is equivalent to
\begin{equation}\label{eq:smin}
S>S_{\min}(t_d)=S_*\left(1-\frac{t_0}{t_d}\right).
\end{equation}
The function $S_{\min}$ increases with $t_d$ and tends to $S_*$ without reaching it. For this reason the strict inequality \eqref{eq:smin}, demanded for all $t_d$, becomes the inequality \eqref{eq:threshold}, which admits equality.

For $t_0=0$, Eq.~\eqref{eq:linear} reduces to $h=G_c(1-S_*/S)\,t_d$. The gain then vanishes identically at $S=S_*$, and net growth requires $S>S_*$.

\subsection*{Problem 3. Incomplete clearing and arbitrary schedules}

(a) Let $n$ identical cycles have $t_d>t_0$ and $t_e<t_{\mathrm{cl}}$, and let a final etch then just clear the mask. Find the residue on the mask before the final etch and the total gain of the crystal after it.

(b) Consider any finite sequence of cycles, with freely chosen deposition and etch times, that ends with a bare mask. Let $T_d$ be its total deposition time and $m$ the number of its deposition steps that begin on a bare mask. Find an upper bound on the total gain $H$, and show that $H\le mG_c t_0$ if $S\le S_*$.

\paragraph{Solution.}
(a) The first cycle leaves the residue
\begin{equation}
r_1=G_a(t_d-t_0)-E_a t_e=E_a\,(t_{\mathrm{cl}}-t_e)>0 .
\end{equation}
By (A2) the second deposition step has no incubation, so the second cycle adds $G_a t_d-E_a t_e=r_1+G_a t_0$ to the residue. This amount is positive, the mask remains covered, and each later cycle adds the same amount. After $n$ cycles,
\begin{equation}\label{eq:residue}
r_n=n\,r_1+(n-1)\,G_a t_0 .
\end{equation}
In each of these cycles the crystal gains $G_c t_d-E_c t_e=h+r_1/S$. The final etch removes $r_n$ from the mask and hence $r_n/S$ from the crystal. The total gain is
\begin{equation}\label{eq:under}
H=n\left(h+\frac{r_1}{S}\right)-\frac{r_n}{S}=nh-(n-1)\,\frac{G_a t_0}{S}.
\end{equation}
The crystal spared by the short etches is lost again in the final etch. In addition, each of the $n-1$ incubation periods that did not take place costs the thickness $G_a t_0/S$, however small $r_1$ is.

(b) A deposition step of duration $t_d$ puts at least $G_a(t_d-t_0)$ on a bare mask and puts $G_a t_d$ on a covered one. The total deposit is therefore at least $G_a(T_d-mt_0)$. All of it must be removed, at a rate not exceeding $E_a$, so the total etch time obeys $T_e\ge G_a(T_d-mt_0)/E_a$. With $H=G_cT_d-E_cT_e$ this gives
\begin{equation}\label{eq:bound}
H\le G_c\left(1-\frac{S_*}{S}\right)T_d+m\,\frac{G_a t_0}{S}.
\end{equation}
The bound is attained by $m$ just-clearing cycles with $t_d\ge t_0$. It is also attained by the schedule of part (a), for which $m=1$ and $T_d=nt_d$.

For $S\le S_*$ the bracket in Eq.~\eqref{eq:bound} is zero or negative. Since $G_cT_d\ge H$, replacing $G_cT_d$ by $H$ cannot lower the right-hand side, and
\begin{equation}
H\le\left(1-\frac{S_*}{S}\right)H+m\,\frac{G_a t_0}{S}.
\end{equation}
Collecting the terms in $H$ and multiplying by $S/S_*$ yields
\begin{equation}\label{eq:cap}
H\le m\,G_c t_0\qquad (S\le S_*).
\end{equation}
At or below the threshold, no schedule that ends with a bare mask gains more than $G_c t_0$ for each deposition step that begins on a bare mask.

\subsection*{Problem 4. Gradual onset of growth on the mask}

Replace the sharp onset in (A2) by a gradual one. At time $t$ after the start of deposition on a bare mask, let the deposit grow at the rate $G_a\varphi(t)$, where $\varphi$ is piecewise continuous, $0\le\varphi\le1$, and $\varphi<1$ on some initial interval. Define
\begin{equation}\label{eq:theta}
\theta(t)=\int_0^t\left[1-\varphi(t')\right]dt',\qquad t_0=\lim_{t\to\infty}\theta(t),
\end{equation}
and take this limit to be finite. Show that the threshold \eqref{eq:threshold} is unchanged. For $\varphi=1-e^{-t/t_0}$ and $S<S_*$, find the deposition time at which net growth ends.

\paragraph{Solution.}
Integrating the rate gives the deposit $a=G_a[t_d-\theta(t_d)]$. The balance \eqref{eq:balance} does not depend on how the deposit was formed, so
\begin{equation}\label{eq:gradual}
h=G_c\left(1-\frac{S_*}{S}\right)t_d+\frac{G_a}{S}\,\theta(t_d).
\end{equation}
The conditions on $\varphi$ imply $0<\theta(t_d)\le t_0$ for every $t_d>0$. For $S\ge S_*$ the first term of Eq.~\eqref{eq:gradual} is not negative and the second is positive, so $h>0$. For $S<S_*$, replacing $\theta$ by its upper bound $t_0$ turns the right-hand side into that of Eq.~\eqref{eq:gain}, which is negative for $t_d>t_{\max}$. The gain is then negative at these times as well. The threshold is thus $S_*$ for every such function $\varphi$.

For the exponential onset, $\theta(t)=t_0(1-e^{-t/t_0})$, which has the limit $t_0$ required by Eq.~\eqref{eq:theta}. Put $x=t_d/t_0$ and $b=S_*/(S_*-S)$, so that $b>1$. Multiplying Eq.~\eqref{eq:gradual} by $S/(G_a t_0)$ turns the condition $h=0$ into
\begin{equation}
-\frac{x}{b}+1-e^{-x}=0,\qquad\text{or}\qquad (x-b)\,e^{x-b}=-b\,e^{-b}.
\end{equation}
For $b>1$ the number $-be^{-b}$ lies between $-1/e$ and $0$, where the equation $we^{w}=-be^{-b}$ has two real solutions. One is $w=-b$, which gives $x=0$. The other is the principal branch of the Lambert function, $w=W_0(-be^{-b})$, which lies between $-1$ and $0$. The positive zero of the gain is therefore
\begin{equation}\label{eq:lambert}
t_{\max}'=t_0\left[b+W_0\!\left(-b\,e^{-b}\right)\right].
\end{equation}
Because $\theta$ is strictly concave here, so is $h$, and the gain is positive between its two zeros and negative beyond $t_{\max}'$. Since $bt_0=t_{\max}$, the limit lies in the interval $t_{\max}-t_0<t_{\max}'<t_{\max}$.

\subsection*{Problem 5. Over-etch}

Return to the sharp onset of (A2), and prolong each etch by a fixed fraction $\omega\ge0$ of the clearing time, so that $t_e=(1+\omega)\,t_{\mathrm{cl}}$. Find the gain per cycle, the threshold, and the deposition time at which net growth ends below that threshold.

\paragraph{Solution.}
The mask is bare at the end of each cycle, so the cycles repeat identically. For $t_d>t_0$ the crystal loses $(1+\omega)\,a/S$, and its gain is
\begin{equation}\label{eq:over}
h_\omega=G_c t_d-\frac{(1+\omega)\,G_a}{S}\,(t_d-t_0).
\end{equation}
This is Eq.~\eqref{eq:gain} with $S$ replaced by $S/(1+\omega)$, so the proof of Problem 2 applies with the same replacement. Net growth occurs at every $t_d$ if and only if
\begin{equation}\label{eq:overthreshold}
S\ge(1+\omega)\,S_* .
\end{equation}
For smaller $S$ it ends at
\begin{equation}\label{eq:overtmax}
t_{\max,\omega}=\frac{(1+\omega)\,S_*}{(1+\omega)\,S_*-S}\,t_0 .
\end{equation}

\subsection*{Problem 6. The mean growth rate}

For just-clearing cycles with the sharp onset, define the mean growth rate
\begin{equation}\label{eq:mean}
\bar G=\frac{h}{t_d+t_{\mathrm{cl}}+t_p}.
\end{equation}
With $G_c$, $G_a$, $E_c$, $t_0$ and $t_p$ fixed, find the etch ratio $S_r$ above which $\bar G$ increases with $t_d$ beyond the incubation time. Find the least upper bound of $\bar G$ over all $t_d$ on either side of $S_r$.

\paragraph{Solution.}
For $t_d\le t_0$ the mean rate is $G_c t_d/(t_d+t_p)$. It increases with $t_d$ and at $t_d=t_0$ reaches
\begin{equation}\label{eq:gzero}
\bar G_0=\frac{G_c t_0}{t_0+t_p}.
\end{equation}
For $u=t_d-t_0>0$, Eqs.~\eqref{eq:clear} and \eqref{eq:linear} give
\begin{equation}
\bar G=\frac{G_c t_0+Au}{t_0+t_p+Bu},\qquad A=G_c\left(1-\frac{S_*}{S}\right),\qquad B=1+\frac{G_a}{SE_c}.
\end{equation}
In the derivative with respect to $u$ the terms proportional to $u$ cancel from the numerator, leaving $A(t_0+t_p)-BG_c t_0$. With $G_a=S_*G_c$ this numerator equals $G_c\left[t_p-(S_*/S)(t_0+t_p+t_0G_c/E_c)\right]$. Hence
\begin{equation}\label{eq:slope}
\frac{d\bar G}{du}=\frac{G_c t_p\,(1-S_r/S)}{(t_0+t_p+Bu)^2},
\end{equation}
where
\begin{equation}\label{eq:sr}
S_r=S_*\left[1+\frac{t_0}{t_p}\left(1+\frac{G_c}{E_c}\right)\right].
\end{equation}
The sign of the derivative does not depend on $u$. For $S<S_r$ the mean rate has its maximum $\bar G_0$ at $t_d=t_0$, and for $S=S_r$ it equals $\bar G_0$ at every $t_d\ge t_0$. For $S>S_r$ it increases towards the least upper bound
\begin{equation}\label{eq:ginf}
\bar G_\infty=\frac{A}{B}=E_c\,\frac{SG_c-G_a}{SE_c+G_a}.
\end{equation}
Equation~\eqref{eq:sr} shows that $S_r>S_*$. In the interval $S_*<S<S_r$, lengthening the deposition step beyond $t_0$ raises the gain per cycle and lowers the gain per unit time.

\subsection*{Problem 7. Germanium deposition with HCl etching}

Germanium is grown in the windows of a dielectric mask by alternating Ge deposition with an HCl etch. The amorphous Ge on the mask grows twice as fast as the epitaxial Ge, $G_a=2G_c$. Describe the process by (A1) to (A4) with the following assumed model parameters: $G_c=0.2$~nm/s, $E_c=0.5$~nm/s, $t_0=20$~s, $t_p=25$~s, and the four etch ratios $S=1.5$, $2$, $4$ and $8$. The times, thicknesses and rates computed from them belong to this model.

(a) Find the gain per cycle and the threshold.

(b) For each etch ratio, find the gain at $t_d=60$~s and at $t_d=120$~s, and the clearing time and mean rate at the longer deposition time.

(c) For $S=1.5$, find where net growth ends with the sharp onset and with the exponential onset. Find how many deposition steps must begin on a bare mask, with the sharp onset, for a schedule that ends with a bare mask to gain $H=50$~nm.

(d) Decide which of the etch ratios allow a mean rate above $\bar G_0$.

(e) With an over-etch $\omega=0.25$ and $t_d=120$~s, find the threshold, the gain at $S=2$, and the number of cycles and the time needed to gain at least $50$~nm at $S=4$.

\paragraph{Solution.}
(a) The growth ratio is $S_*=2$, and Eq.~\eqref{eq:gain} becomes
\begin{equation}\label{eq:ge}
h=G_c\left[t_d-\frac{2}{S}\,(t_d-t_0)\right]\qquad (t_d>t_0).
\end{equation}
Net growth occurs at every deposition time if and only if $S\ge2$, that is, if HCl removes the amorphous Ge at least twice as fast as the crystalline Ge. This threshold follows from $G_a=2G_c$ and the premises, and does not depend on the assumed values. At $S=2$ each cycle with $t_d\ge t_0$ gains $G_c t_0=4$~nm.

(b) The amorphous growth rate is $G_a=0.400$~nm/s. The shorter step grows $12$~nm of crystal and $16$~nm of mask deposit. The longer step grows $24$~nm of crystal and $40$~nm of mask deposit. Equations~\eqref{eq:clear}, \eqref{eq:balance} and \eqref{eq:mean} give the following values.

\begin{center}
\begin{tabular}{c|c|ccc}
 & $t_d=60$ s & \multicolumn{3}{c}{$t_d=120$ s} \\
$S$ & $h$ (nm) & $h$ (nm) & $t_{\mathrm{cl}}$ (s) & $\bar G$ (nm/s) \\
\hline
$1.5$ & $1.33$ & $-2.67$ & $53.3$ & $-0.0134$ \\
$2$ & $4$ & $4$ & $40$ & $0.0216$ \\
$4$ & $8$ & $14$ & $20$ & $0.0848$ \\
$8$ & $10$ & $19$ & $10$ & $0.123$ \\
\end{tabular}
\end{center}

The rows show the three cases of Problem 2. The longer step lowers the gain below the threshold, leaves it unchanged at the threshold, and raises it above the threshold. By Eq.~\eqref{eq:smin} the two deposition times require $S>1.33$ and $S>1.67$, respectively. The ratio $S=1.5$ meets the first condition and fails the second, so its gain changes sign.

(c) Equation~\eqref{eq:tmax} gives $t_{\max}=80$~s, which lies between the two deposition times. For the exponential onset, $b=4$, and Eq.~\eqref{eq:lambert} gives $t_{\max}'=78.4$~s. By Eq.~\eqref{eq:cap}, a gain of $50$~nm requires $m\ge H/(G_c t_0)=12.5$. At least $13$ deposition steps must therefore begin on a bare mask in any schedule that ends with a bare mask.

(d) Equations~\eqref{eq:gzero} and \eqref{eq:sr} give $\bar G_0=0.0889$~nm/s and $S_r=4.24$. The first three etch ratios lie below $S_r$, so their mean rate is greatest at $t_d=t_0$ and does not exceed $\bar G_0$. The ratio $S=8$ lies above $S_r$. Its mean rate exceeds $\bar G_0$ for every $t_d>t_0$ and tends to $\bar G_\infty=0.136$~nm/s by Eq.~\eqref{eq:ginf}.

(e) By Eq.~\eqref{eq:overthreshold} the over-etch raises the threshold from $2$ to $2.50$. The ratio $S=2$ now lies below it. Its net growth ends at $t_{\max,\omega}=100$~s by Eq.~\eqref{eq:overtmax}, and at $t_d=120$~s Eq.~\eqref{eq:over} gives $h_\omega=-1$~nm, a loss of crystal.

The ratio $S=4$ remains above the raised threshold. Its etch step lasts $25$~s, its cycle lasts $170$~s, and each cycle gains $h_\omega=11.5$~nm. The smallest number of cycles that reaches $50$~nm is $5$. These cycles take $850$~s and leave $57.5$~nm of epitaxial Ge in the windows and a bare mask.